# Lead self-energy and grid error in effective-mass transport

A uniform semi-infinite lead on a grid can be replaced by one complex number added to the last device site. This page derives that number and then compares the energy and velocity of grid waves with those of the continuum.

## Premises and conventions

1. The channel lies in the $xy$ plane and has one parabolic band with a constant, isotropic effective mass $m$. Transport runs along $x$. The potential energy does not depend on $y$, so each transverse plane wave $e^{ik_yy}$ gives a separate one-dimensional problem. Its transverse energy $\hbar^2k_y^2/2m$ is included in the potential energy $U$.
2. The grid points are $x_j=ja$. The second derivative is replaced by $(\psi_{j+1}-2\psi_j+\psi_{j-1})/a^2$. With
$$t=\frac{\hbar^2}{2ma^2}$$
the grid Hamiltonian acts as
$$(H\psi)_j=(U_j+2t)\psi_j-t\psi_{j-1}-t\psi_{j+1}.$$
3. The device occupies a finite set of sites ending at $j=0$. The lead occupies $j=1,2,3,\dots$ and has constant potential energy $U$.
4. Time dependence is $e^{-iEt'/\hbar}$, where $t'$ is time. Retarded quantities are evaluated at $z=E+i\eta$ with $\eta>0$, followed by $\eta\to0^+$.

## Step 1: eliminate the lead

Let $H_D$ and $H_L$ be the Hamiltonians of the separated device and lead, and let $\tau$ be the block of $H$ that connects them. For a source inside the device, the equation $(z-H)G=1$ has the two block rows
$$(z-H_D)G_{DD}-\tau G_{LD}=1,\qquad (z-H_L)G_{LD}-\tau^\dagger G_{DD}=0.$$

$H_L$ is self-adjoint and $z$ is not real, so $g=(z-H_L)^{-1}$ exists. The second row gives $G_{LD}=g\,\tau^\dagger G_{DD}$. Inserting this in the first row gives
$$G_{DD}=(z-H_D-\Sigma)^{-1},\qquad \Sigma=\tau g\tau^\dagger.$$

The single nonzero element of $\tau$ is $-t$, between sites 0 and 1. Hence $\Sigma$ acts on site 0 alone, with the value
$$\Sigma=(-t)\,g_{11}\,(-t)=t^2g_{11}.$$

## Step 2: solve for the lead's surface element

Write $g_j$ for the element $g_{j1}$. The first column of $(z-H_L)g=1$ reads
$$(z-U-2t)g_1+tg_2=1,$$
$$(z-U-2t)g_j+tg_{j-1}+tg_{j+1}=0\qquad(j\ge2).$$

The trial form $g_j\propto\lambda^j$ solves the second line if
$$z-U=2t-t\left(\lambda+\frac1\lambda\right).\tag{1}$$

This is a quadratic equation for $\lambda$ whose two roots have product 1. If a root had modulus 1, then $\lambda+1/\lambda$ would be real and so would $z$, which contradicts $\eta>0$. One root therefore lies inside the unit circle and the other outside. Let $\lambda$ denote the inner root.

The general solution is $g_j=A\lambda^j+B\lambda^{-j}$. A column of the bounded operator $g$ is square-summable, so $B=0$. Relation (1) gives $(z-U-2t)\lambda=-t(\lambda^2+1)$, and the first line becomes
$$A\left[-t(\lambda^2+1)+t\lambda^2\right]=-tA=1.$$

Thus $A=-1/t$ and $g_{11}=-\lambda/t$, which gives
$$\Sigma=-t\lambda.\tag{2}$$

## Step 3: take the retarded limit

Put $\lambda=re^{i\theta}$ with $0<r<1$. The imaginary part of (1) is
$$\eta=t\left(\frac1r-r\right)\sin\theta.$$

Both $\eta$ and the bracket are positive, so $\sin\theta>0$: the inner root lies in the upper half-plane for every $\eta>0$.

Now take $0<E-U<4t$ and define $k$ by
$$E-U=2t(1-\cos ka),\qquad 0<ka<\pi.\tag{3}$$

At $\eta=0$ the roots of (1) are $e^{ika}$ and $e^{-ika}$. Roots of a quadratic depend continuously on its coefficients, so the inner root tends to the one in the upper half-plane, $e^{ika}$. Equation (2) becomes

$$\boxed{\Sigma=-t\,e^{ika}}$$

No approximation was made after the grid Hamiltonian was set up, so this self-energy is exact for that Hamiltonian. A lead on the left gives the same expression by mirror symmetry, with $k$ computed from that lead's own $U$.

For $E<U$ the roots are real. The inner one is $e^{-\kappa a}$ with $\kappa>0$ and $\cosh\kappa a=1+(U-E)/2t$, so $\Sigma=-te^{-\kappa a}$ is real.

## Step 4: read off the broadening

Inside the band, the group velocity from (3) is
$$v=\frac1\hbar\frac{dE}{dk}=\frac{2ta}{\hbar}\sin ka.\tag{4}$$

The broadening is therefore
$$\Gamma=-2\,\mathrm{Im}\,\Sigma=2t\sin ka=\frac{\hbar v}{a}.$$

It is positive because $0<ka<\pi$. The real part is $\mathrm{Re}\,\Sigma=-t\cos ka=(E-U)/2-t$.

## Step 5: check for reflection

Let the device also have potential energy $U$ near its end, and let its wave there be $\psi_j=e^{ikaj}+\rho e^{-ikaj}$. Suppose that $\Sigma'=-te^{ik'a}$ is entered, with a real wave number $k'$ in the range $0<k'a<\pi$. The equation at site 0 is
$$(E-U-2t-\Sigma')\psi_0+t\psi_{-1}=0.$$

The same wave form continued to site 1 satisfies $(E-U-2t)\psi_0+t\psi_{-1}=-t\psi_1$. Subtracting the two equations leaves $\psi_1=e^{ik'a}\psi_0$, or
$$e^{ika}+\rho e^{-ika}=e^{ik'a}(1+\rho).$$

Solving for $\rho$ and taking the squared modulus gives
$$\rho=\frac{e^{ik'a}-e^{ika}}{e^{-ika}-e^{ik'a}},\qquad |\rho|^2=\frac{\sin^2[(k'-k)a/2]}{\sin^2[(k'+k)a/2]}.\tag{5}$$

The reflection vanishes for $k'=k$ and for no other $k'$ in the stated range. The wave number in $\Sigma$ must therefore come from the grid relation (3). The continuum value $k_c=\sqrt{2m(E-U)}/\hbar$ produces a spurious reflection given by (5).

## Step 6: find the grid error

**At fixed $k$.** The continuum energy above $U$ is $\hbar^2k^2/2m=t(ka)^2$, and the continuum velocity is $\hbar k/m=(2ta/\hbar)\,ka$. Dividing (3) and (4) by these values and expanding for small $ka$ gives
$$\frac{2(1-\cos ka)}{(ka)^2}=1-\frac{(ka)^2}{12}+O\big((ka)^4\big),$$
$$\frac{\sin ka}{ka}=1-\frac{(ka)^2}{6}+O\big((ka)^4\big).$$

To leading order the grid energy is low by the fraction $(ka)^2/12$, and the grid velocity by $(ka)^2/6$.

**At fixed energy.** A calculation at a set energy $E$ calls for a second comparison. Define $\varepsilon=(E-U)/t$. The continuum has $k_ca=\sqrt\varepsilon$. Since $1-\cos ka=2\sin^2(ka/2)$, relation (3) gives
$$ka=2\arcsin\frac{\sqrt\varepsilon}{2},\qquad \frac{k}{k_c}=1+\frac{\varepsilon}{24}+O(\varepsilon^2).$$

Also $\sin ka=2\sin(ka/2)\cos(ka/2)=\sqrt\varepsilon\sqrt{1-\varepsilon/4}$. With the continuum velocity $v_c=\hbar k_c/m$,
$$\frac{v}{v_c}=\sqrt{1-\frac\varepsilon4}=1-\frac\varepsilon8+O(\varepsilon^2).$$

The leading velocity error at fixed energy is smaller than at fixed $k$, because the grid wave number is larger than $k_c$ and makes up part of the loss.

## Numerical illustration

Model a MoS₂ channel by one parabolic band with an assumed effective mass of 0.5 electron masses. The grid spacing is 0.3 nm, and the electron energy in the lead is $E-U=$ 0.2 eV. The results belong to this model.

The hopping energy is $t=$ 0.847 eV, so $\varepsilon=$ 0.236. This lies between 0 and 4, and the lead carries a propagating wave with $ka=$ 0.491. The self-energy has

- real part −0.747 eV,
- imaginary part −0.399 eV,
- broadening $\Gamma=$ 0.798 eV.

At this energy the two descriptions compare as follows.

| Quantity | Grid | Continuum |
|---|---|---|
| Wave number (1/nm) | 1.636 | 1.620 |
| Velocity (m/s) | 3.64 × 10⁵ | 3.75 × 10⁵ |

The relative errors follow from the full ratios and from their leading terms. The rows at fixed $k$ use the grid wave number above.

| Grid value is low by | Full ratio (%) | Leading term (%) |
|---|---|---|
| Energy at fixed $k$ | 1.99 | 2.01 |
| Velocity at fixed $k$ | 3.97 | 4.02 |
| Velocity at fixed energy | 3.00 | 2.95 |

If the continuum wave number $k_c$ were entered in the self-energy, equation (5) would give a spurious reflection probability of 2.74 × 10⁻⁵. With $k$ from the grid relation this reflection is zero, while the velocity error in the table remains, since it comes from the grid Hamiltonian itself.